# Thomas-Hopfield survival of a neutral donor among excess acceptors: a program that tests the result

```python
"""Survival of a neutral donor among randomly placed excess acceptors.

Result under test: for pair rate W(r) = W0 exp(-2 r/a) and acceptor density n,
    S(t) = exp(-eta g(tau)),  eta = pi n a^3 / 2,  tau = W0 t,
    g(tau) = integral_0^inf x^2 [1 - exp(-tau exp(-x))] dx
           = [M^3 + (pi^2/2) M + 2 zeta(3)]/3 + delta,  M = ln(tau) + gamma,
    0 < delta < 2 exp(-tau)/tau^3.
a: donor Bohr radius, W0: prefactor of the exponential tail of the rate.
Lengths are in nm, times in s, densities in nm^-3 unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import zeta

# ---------- parameters: round values, rough regime of acceptor-doped GaN
eps_r, mass_e = 9.5, 0.2
acceptor_cm3, donor_cm3 = 1e18, 2e16
W0 = 5e7
temperature = 10.0
acceptor_energy, mass_h = 0.2, 1.0       # eV, free-electron masses
growth_temperature = 1300.0              # K
closest_distance = 0.3                   # nm
capture_coefficient = 1e-6               # cm^3/s, electron capture by donor
axis_ratio = 0.9                         # b/a of an anisotropic donor

bohr = const.physical_constants["Bohr radius"][0] * 1e9
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
kB = const.k / const.e
a = bohr * eps_r / mass_e
donor_energy = rydberg * mass_e / eps_r**2
n = acceptor_cm3 * 1e-21
eta = np.pi * n * a**3 / 2
gamma = np.euler_gamma


def g_quad(tau):
    top = max(np.log(tau), 0.0) + 45.0
    return quad(lambda x: -x * x * np.expm1(-tau * np.exp(-x)), 0, top,
                epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def g_cubic(tau):
    M = np.log(tau) + gamma
    return (M**3 + np.pi**2 * M / 2 + 2 * zeta(3)) / 3


def survival(t):
    return np.exp(-eta * g_quad(W0 * t))


# ---------- series, cubic and bound on its error, in high precision
mp.mp.dps = 30


def g_precise(tau):
    f = lambda x: -x**2 * mp.expm1(-tau * mp.exp(-x))
    return mp.quad(f, [0, 2, 5, 10, 20, 40, 80])


for tau in (mp.mpf("0.5"), mp.mpf(3), mp.mpf(10)):
    series = 2 * mp.fsum((-1)**(k + 1) * tau**k / (mp.factorial(k) * k**3)
                         for k in range(1, 90))
    assert abs(series - g_precise(tau)) < mp.mpf("1e-15")
for tau in (mp.mpf(1), mp.mpf(3), mp.mpf(10)):
    M = mp.log(tau) + mp.euler
    cubic = (M**3 + mp.pi**2 * M / 2 + 2 * mp.zeta(3)) / 3
    delta = g_precise(tau) - cubic
    assert 0 < delta < 2 * mp.exp(-tau) / tau**3
for tau in (30.0, 1e3, 1e6):
    assert abs(g_quad(tau) / g_cubic(tau) - 1) < 1e-8

# ---------- half-life and mean lifetime
log_half = brentq(lambda y: eta * g_quad(np.exp(y)) - np.log(2), -5, 20,
                  xtol=1e-11)
t_half = np.exp(log_half) / W0
log_half_cubic = brentq(lambda y: eta * g_cubic(np.exp(y)) - np.log(2), 0, 20)
assert abs(log_half_cubic - log_half) < 1e-6
log_tau = np.linspace(-10, 25, 701)
tau_grid = np.exp(log_tau)
S_grid = np.exp([-eta * g_quad(tau) for tau in tau_grid])
t_mean = (simpson(S_grid * tau_grid, x=log_tau) + tau_grid[0]) / W0

# ---------- emission rate, late slope, initial rate


def slope_direct(t):
    """-d ln S / d ln t as the integral n W t exp(-W t) over space."""
    def f(r):
        u = W0 * t * np.exp(-2 * r / a)
        return 4 * np.pi * n * r * r * u * np.exp(-u)
    return quad(f, 0, 80, points=[5, 10, 20, 40], limit=300)[0]


for t in (0.1 * t_half, t_half, 10 * t_half):
    h = 1e-3 * t
    emission = -(survival(t + h) - survival(t - h)) / (2 * h)
    assert abs(emission * t / (survival(t) * slope_direct(t)) - 1) < 1e-5
for t in (t_half, 10 * t_half):
    M = np.log(W0 * t) + gamma
    assert abs(eta * (M**2 + np.pi**2 / 6) / slope_direct(t) - 1) < 1e-6
initial_rate = np.pi * n * a**3 * W0
t_short = 1e-4 / W0
assert abs(-np.log(survival(t_short)) / t_short / initial_rate - 1) < 1e-4

# ---------- simulation: every donor-acceptor pair has an exponential clock
times = np.array([0.1, 1.0, 10.0]) * t_half
rng = np.random.default_rng(20)


def simulate(n_donors, n_acceptors, runs):
    """Survival per run: donors treated alone, and donors competing."""
    side = (n_acceptors / n)**(1 / 3)
    alone, shared, lifetime = [], [], []
    for _ in range(runs):
        donors = rng.random((n_donors, 3)) * side
        acceptors = rng.random((n_acceptors, 3)) * side
        d = donors[:, None, :] - acceptors[None, :, :]
        d -= side * np.round(d / side)
        r = np.sqrt(np.einsum("ijk,ijk->ij", d, d))
        clock = rng.exponential(size=r.shape) * np.exp(2 * r / a) / W0
        death = clock.min(axis=1)
        alone.append([(death > t).mean() for t in times])
        lifetime.append(death.mean())
        # competing donors: a pair fires only if both partners are neutral
        i, j = np.nonzero(clock <= times[-1])
        fire = clock[i, j]
        death_shared = np.full(n_donors, np.inf)
        used = np.zeros(n_acceptors, bool)
        for q in np.argsort(fire):
            if death_shared[i[q]] == np.inf and not used[j[q]]:
                death_shared[i[q]] = fire[q]
                used[j[q]] = True
        shared.append([(death_shared > t).mean() for t in times])
    return np.array(alone), np.array(shared), np.array(lifetime)


n_acc_box = 1000
n_don_box = round(n_acc_box * donor_cm3 / acceptor_cm3)
runs = 1500
alone, shared, lifetime = simulate(n_don_box, n_acc_box, runs)
S_theory = np.array([survival(t) for t in times])
S_sim = alone.mean(axis=0)
S_err = alone.std(axis=0, ddof=1) / np.sqrt(runs)
assert np.all(np.abs(S_sim - S_theory) < 4.5 * S_err)
mean_sim = lifetime.mean()
mean_err = lifetime.std(ddof=1) / np.sqrt(runs)
assert abs(mean_sim - t_mean) < 4.5 * mean_err
competition = (shared - alone).mean(axis=0)
assert np.all(competition < 0.01)
# with half as many donors as acceptors the law must fail visibly
alone_many, shared_many, _ = simulate(n_acc_box // 2, n_acc_box, 20)
S_many = shared_many.mean(axis=0)
assert S_many[-1] - S_theory[-1] > 0.03

# ---------- neglected effects: half-life with altered rate or density
r_grid = np.linspace(0.01, 60, 12001)
W_plain = W0 * np.exp(-2 * r_grid / a)


def half_life(rate, weight):
    def f(log_t):
        lost = -np.expm1(-rate * np.exp(log_t))
        return simpson(4 * np.pi * r_grid**2 * n * weight * lost,
                       x=r_grid) - np.log(2)
    return np.exp(brentq(f, np.log(1e-3 * t_half), np.log(1e3 * t_half)))


ones = np.ones_like(r_grid)
assert abs(half_life(W_plain, ones) / t_half - 1) < 1e-4

# finite acceptor: overlap of two 1s envelopes with decay constants p < q
a_acc = 1e9 * const.hbar / np.sqrt(2 * mass_h * const.m_e
                                   * acceptor_energy * const.e)
p, q = 1 / a, 1 / a_acc
D = q * q - p * p


def overlap(r):
    return 8 * (p * q)**1.5 / (r * D**3) * (
        (q * r * D - 4 * p * q) * np.exp(-p * r)
        + (p * r * D + 4 * p * q) * np.exp(-q * r))


k = np.linspace(0, 200, 200001)
for r in (1.0, 5.0, 10.0):
    phi = [np.sqrt(s**3 / np.pi) * 8 * np.pi * s / (s * s + k * k)**2
           for s in (p, q)]
    fourier = simpson(k**2 * phi[0] * phi[1] * np.sinc(k * r / np.pi),
                      x=k) / (2 * np.pi**2)
    assert abs(fourier - overlap(r)) < 1e-8
tail = 8 * (p * q)**1.5 * q / D**2
t_half_finite = half_life(W0 * (overlap(r_grid) / tail)**2, ones)

# donor-acceptor attraction frozen in at growth, screened by acceptors only;
# mobile holes, left out here, would shorten the screening length and weaken
# the effect on the half-life; the mutual repulsion of the acceptors during
# growth, also left out, would strengthen it again
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / eps_r   # eV nm
kT_growth = kB * growth_temperature
attraction_length = coulomb / kT_growth
debye = np.sqrt(kT_growth / (4 * np.pi * n * coulomb))
r_safe = np.maximum(r_grid, closest_distance)
pairing = np.where(r_grid >= closest_distance,
                   np.exp(attraction_length / r_safe
                          * np.exp(-r_safe / debye)), 0.0)
t_half_paired = half_life(W_plain, pairing)

# anisotropic donor: a^3 -> a^2 b, checked by direct angular integration
nodes, weights = np.polynomial.legendre.leggauss(24)
direct = 0.0
for c, w in zip(nodes, weights):
    inverse_radius = np.sqrt((1 - c * c) + c * c / axis_ratio**2) / a
    lost = -np.expm1(-W0 * t_half * np.exp(-2 * r_grid * inverse_radius))
    direct += w * 2 * np.pi * n * simpson(r_grid**2 * lost, x=r_grid)
assert abs(direct / (axis_ratio * np.log(2)) - 1) < 1e-4
t_half_aniso = half_life(W_plain, axis_ratio * ones)


# thermal release of the donor electron, from detailed balance
def release_rate(T):
    Nc = 2 * (2 * np.pi * mass_e * const.m_e * const.k * T
              / const.h**2)**1.5 * 1e-6
    return capture_coefficient * Nc / 2 * np.exp(-donor_energy / (kB * T))


T_limit = brentq(lambda T: np.log(release_rate(T) * t_half), 4, 200)
assert release_rate(temperature) * t_half < 1e-6

# ---------- output
tau_half = W0 * t_half
L_half = np.log(tau_half)
print(f"dielectric constant {eps_r}, electron mass {mass_e} m")
print(f"acceptor density {acceptor_cm3:.1e} cm^-3")
print(f"donor density {donor_cm3:.1e} cm^-3")
print(f"rate prefactor W0 {W0:.1e} s^-1; temperature {temperature:.0f} K")
print(f"donor Bohr radius a {a:.3f} nm")
print(f"donor binding energy {1e3 * donor_energy:.1f} meV")
print(f"eta = pi n a^3/2: {eta:.5f}")
print(f"initial decay rate pi n a^3 W0: {initial_rate:.3e} s^-1")
print(f"tau at half-life {tau_half:.2f}, ln tau {L_half:.3f}, "
      f"M {L_half + gamma:.3f}")
print(f"g at half-life {g_quad(tau_half):.3f}")
print(f"half-life {1e6 * t_half:.4f} us = {1e9 * t_half:.1f} ns")
print(f"mean lifetime {1e6 * t_mean:.3f} us; simulated "
      f"{1e6 * mean_sim:.3f} +- {1e6 * mean_err:.3f} us")
print(f"S at half-life if g = (ln tau)^3/3: "
      f"{np.exp(-eta * L_half**3 / 3):.3f}")
print(f"S at half-life if g = M^3/3: "
      f"{np.exp(-eta * (L_half + gamma)**3 / 3):.3f}")
print(f"simulation: {runs} boxes, {n_don_box} donors and "
      f"{n_acc_box} acceptors each")
for m, t in enumerate(times):
    R = a / 2 * (np.log(W0 * t) + gamma)
    print(f"t = {t / t_half:.1f} half-lives = {1e6 * t:.4f} us:")
    print(f"  S formula {S_theory[m]:.4f}, simulated {S_sim[m]:.4f} "
          f"+- {S_err[m]:.4f}")
    print(f"  capture radius {R:.2f} nm, slope -dlnS/dlnt "
          f"{slope_direct(t):.3f}")
    print(f"  emission rate per donor "
          f"{S_theory[m] * slope_direct(t) / t:.3e} s^-1")
    print(f"  rise of S by donor competition {competition[m]:.4f}")
    print(f"  S with donors = half the acceptors {S_many[m]:.3f}")
print(f"single exponential at 10 half-lives {0.5**10:.5f}")
print(f"acceptor: energy {acceptor_energy} eV, mass {mass_h} m, "
      f"radius {a_acc:.3f} nm")
print(f"half-life, finite acceptor radius {1e6 * t_half_finite:.4f} us "
      f"({100 * (t_half_finite / t_half - 1):+.1f} %)")
print(f"growth temperature {growth_temperature:.0f} K, closest distance "
      f"{closest_distance} nm")
print(f"attraction length {attraction_length:.2f} nm, screening length "
      f"{debye:.2f} nm")
print(f"half-life, frozen-in attraction {1e6 * t_half_paired:.4f} us "
      f"({100 * (t_half_paired / t_half - 1):+.1f} %)")
print(f"half-life, donor axis ratio {axis_ratio}: {1e6 * t_half_aniso:.4f} us "
      f"({100 * (t_half_aniso / t_half - 1):+.1f} %)")
print(f"capture coefficient {capture_coefficient:.0e} cm^3/s")
print(f"thermal release rate at {temperature:.0f} K "
      f"{release_rate(temperature):.1e} s^-1")
print(f"release rate equals 1/half-life at {T_limit:.1f} K")
print(f"ratio of donor radius to spacing N_D^(1/3) a = {(donor_cm3 * 1e-21)**(1 / 3) * a:.3f}")
print("checks complete")
```

Printed output:

```
dielectric constant 9.5, electron mass 0.2 m
acceptor density 1.0e+18 cm^-3
donor density 2.0e+16 cm^-3
rate prefactor W0 5.0e+07 s^-1; temperature 10 K
donor Bohr radius a 2.514 nm
donor binding energy 30.2 meV
eta = pi n a^3/2: 0.02495
initial decay rate pi n a^3 W0: 2.495e+06 s^-1
tau at half-life 29.06, ln tau 3.370, M 3.947
g at half-life 27.786
half-life 0.5813 us = 581.3 ns
mean lifetime 2.666 us; simulated 2.673 +- 0.053 us
S at half-life if g = (ln tau)^3/3: 0.728
S at half-life if g = M^3/3: 0.600
simulation: 1500 boxes, 20 donors and 1000 acceptors each
t = 0.1 half-lives = 0.0581 us:
  S formula 0.8830, simulated 0.8865 +- 0.0018
  capture radius 2.07 nm, slope -dlnS/dlnt 0.108
  emission rate per donor 1.645e+06 s^-1
  rise of S by donor competition 0.0001
  S with donors = half the acceptors 0.885
t = 1.0 half-lives = 0.5813 us:
  S formula 0.5000, simulated 0.5004 +- 0.0029
  capture radius 4.96 nm, slope -dlnS/dlnt 0.430
  emission rate per donor 3.695e+05 s^-1
  rise of S by donor competition 0.0019
  S with donors = half the acceptors 0.548
t = 10.0 half-lives = 5.8128 us:
  S formula 0.0997, simulated 0.1027 +- 0.0017
  capture radius 7.85 nm, slope -dlnS/dlnt 1.015
  emission rate per donor 1.741e+04 s^-1
  rise of S by donor competition 0.0029
  S with donors = half the acceptors 0.199
single exponential at 10 half-lives 0.00098
acceptor: energy 0.2 eV, mass 1.0 m, radius 0.436 nm
half-life, finite acceptor radius 0.6541 us (+12.5 %)
growth temperature 1300 K, closest distance 0.3 nm
attraction length 1.35 nm, screening length 7.67 nm
half-life, frozen-in attraction 0.3861 us (-33.6 %)
half-life, donor axis ratio 0.9: 0.6906 us (+18.8 %)
capture coefficient 1e-06 cm^3/s
thermal release rate at 10 K 4.4e-06 s^-1
release rate equals 1/half-life at 34.5 K
ratio of donor radius to spacing N_D^(1/3) a = 0.068
checks complete
```
